Double injection into a trap-free insulator with bimolecular recombination

1. Premises and conventions

An insulating layer fills the space between an anode at x = 0 and a cathode at x = L. The anode injects holes and the cathode injects electrons. All quantities depend on x alone, and the state is steady. The symbol q denotes the positive elementary charge, ε the absolute static permittivity, n and p the densities of free electrons and holes, and μₙ and μₚ their mobilities, both positive and independent of the field. The field E is counted positive from anode to cathode, and so is the current density J. The voltage is V = ∫₀ᴸ E dx > 0.

The premises are these.

(a) The layer has no traps and no dopants, so free carriers are the whole space charge.
(b) Electrons and holes recombine at the rate γnp per unit volume and time, with constant γ > 0. Thermal generation is left out.
(c) Both carriers move by drift alone; diffusion is left out.
(d) Both contacts are ohmic in the sense of space-charge-limited flow: E tends to zero at x = 0 and at x = L.
(e) Inside the layer E, n and p are positive.

The two partial current densities are

Jₚ = qμₚpE, Jₙ = qμₙnE, J = Jₚ + Jₙ. (1)

In the steady state the continuity equations read

dJₚ/dx = −qγnp, dJₙ/dx = +qγnp. (2)

Their sum shows that J is the same at every x. Gauss's law gives

ε dE/dx = q(p − n). (3)

2. The hole share of the current as the independent variable

Let u = Jₚ/J be the share of the current that holes carry. By premise (e), 0 < u < 1 inside the layer. Equation (1) then gives the densities

p = Ju/(qμₚE), n = J(1 − u)/(qμₙE). (4)

Inserting (4) into the first of equations (2) and dividing by J yields

du/dx = −[γJ/(qμₙμₚ)] u(1 − u)/E². (5)

The right side is negative, so u falls strictly from anode to cathode and can replace x as the independent variable. Inserting (4) into (3) yields

dE/dx = [J/(εE)] [u/μₚ − (1 − u)/μₙ]. (6)

Dividing (6) by (5) removes x and J:

dE/du = −[qμₙμₚ/(εγ)] E [u/μₚ − (1 − u)/μₙ]/[u(1 − u)].

The fraction splits into two simple terms:

(1/E) dE/du = [q/(εγ)] [μₚ/u − μₙ/(1 − u)]. (7)

The combination of constants suggests a recombination parameter with the dimension of a mobility,

μ₀ = εγ/(2q), (8)

and two pure numbers,

νₙ = μₙ/μ₀, νₚ = μₚ/μ₀. (9)

Here μ₀ is not the vacuum permeability. Since q/(εγ) = 1/(2μ₀), equation (7) integrates to

E = C u^(νₚ/2) (1 − u)^(νₙ/2), (10)

with a constant C > 0.

The contact conditions now fix the range of u. Because u is monotonic and bounded, it has a limit at each contact. By (10), E tends to zero there only if that limit is 0 or 1. Since u falls with x, it follows that u = 1 at the anode and u = 0 at the cathode. Holes carry the whole current at the anode and electrons carry it at the cathode, so every injected hole recombines inside the layer with an injected electron.

3. Thickness and voltage as integrals

Equation (5) solved for dx reads

dx = −K E² du/[u(1 − u)], K = qμₙμₚ/(γJ) = εμₙμₚ/(2μ₀J). (11)

As x runs from 0 to L, u runs from 1 to 0, and the minus sign reverses the limits. With (10),

L = K C² ∫₀¹ u^(νₚ−1) (1 − u)^(νₙ−1) du,

V = ∫₀ᴸ E dx = K C³ ∫₀¹ u^(3νₚ/2−1) (1 − u)^(3νₙ/2−1) du.

Both are Euler beta integrals, B(a, b) = ∫₀¹ u^(a−1)(1 − u)^(b−1) du = Γ(a)Γ(b)/Γ(a + b), which converge for positive a and b. Write

B₁ = B(νₙ, νₚ), B₂ = B(3νₙ/2, 3νₚ/2).

The beta function is symmetric in its arguments, so

L = K C² B₁, V = K C³ B₂. (12)

The unknown C drops out of the ratio V²/L³:

V²/L³ = B₂²/(K B₁³).

Inserting K from (11) and solving for J gives

J = [εμₙμₚ/(2μ₀)] (B₁³/B₂²) V²/L³.

This has the form of a space-charge-limited current with an effective mobility:

J = (9/8) ε μ_eff V²/L³, (13)

μ_eff = (4/9) μ₀ νₙνₚ B(νₙ, νₚ)³ / B(3νₙ/2, 3νₚ/2)². (14)

The prefactor follows from (9/8)(4/9) = 1/2 and μₙμₚ/μ₀ = μ₀νₙνₚ. Equations (13) and (14) hold for every positive μₙ, μₚ and γ under premises (a) to (e). The effective mobility contains neither V nor L, so J is proportional to V² and to 1/L³ at any strength of recombination.

4. Weak recombination

Let μ₀ tend to zero at fixed μₙ and μₚ. Then νₙ and νₚ grow without bound at a fixed ratio. Stirling's series for large z is

ln Γ(z) = (z − 1/2) ln z − z + (1/2) ln 2π + 1/(12z) + O(1/z³).

Abbreviate a = νₙ, b = νₚ and s = 1/a + 1/b − 1/(a + b). The terms linear in z cancel in the beta functions, and to this order

ln B₁ = (a − 1/2) ln a + (b − 1/2) ln b − (a + b − 1/2) ln(a + b) + (1/2) ln 2π + s/12,

ln B₂ = (3a/2 − 1/2) ln a + (3b/2 − 1/2) ln b − (3a/2 + 3b/2 − 1/2) ln(a + b) − (1/2) ln(3/2) + (1/2) ln 2π + s/18.

In the combination 3 ln B₁ − 2 ln B₂ the large products such as 3a ln a cancel, which leaves

3 ln B₁ − 2 ln B₂ = (1/2) ln[(a + b)/(ab)] + ln(3/2) + (1/2) ln 2π + 5s/36.

Exponentiating and inserting into (14) gives, with (4/9)(3/2) = 2/3,

μ_eff = (2/3) μ₀ √[2πνₙνₚ(νₙ + νₚ)] · exp(5s/36 + …).

The dots stand for terms of third order in 1/νₙ and 1/νₚ. Since s tends to zero, the leading form is

μ_eff → (2/3) √[2πμₙμₚ(μₙ + μₚ)/μ₀], for μ₀ ≪ μₙ and μ₀ ≪ μₚ. (15)

By (8) this grows as γ^(−1/2) when γ is lowered.

The reason is near-neutrality. By (11) and (10), the fraction of the layer's thickness in which u lies between u and u + du is u^(νₚ−1)(1 − u)^(νₙ−1) du/B₁. This is a beta distribution, with mean and variance

⟨u⟩ = νₚ/(νₙ + νₚ), var u = νₙνₚ/[(νₙ + νₚ)²(νₙ + νₚ + 1)].

The variance tends to zero in the weak limit. Hence u approaches μₚ/(μₙ + μₚ) in all but a vanishing fraction of the thickness, and by (4) the ratio p/n = uμₙ/[(1 − u)μₚ] approaches 1 there. The positive and negative space charges nearly compensate, and the layer can hold far more carriers of each kind than their difference.

5. A second route to the weak limit

Near-neutrality permits a derivation of (15) that uses no beta functions. Divide the two equations (2) by qμₚ and qμₙ and subtract the second from the first:

d[(p − n)E]/dx = −γnp(μₙ + μₚ)/(μₙμₚ).

Gauss's law replaces p − n by (ε/q) dE/dx, and E dE/dx = (1/2) d(E²)/dx. With w = E²,

[ε/(2q)] d²w/dx² = −γnp(μₙ + μₚ)/(μₙμₚ).

No approximation has entered yet. Now set n = p in the product np, while the small difference p − n stays in Gauss's law. Equation (1) gives n = p = J/[q(μₙ + μₚ)E], so that

d²w/dx² = −k/w, k = 2γJ²/[εqμₙμₚ(μₙ + μₚ)]. (16)

Multiplying by dw/dx and integrating from the maximum wₘ, where dw/dx = 0, gives

(dw/dx)² = 2k ln(wₘ/w).

Put w = wₘ exp(−s²), where s is now an integration variable that rises from −∞ at the anode to +∞ at the cathode. Then dw/dx = −2sw ds/dx, and the equation becomes ds/dx = √(k/2)/w. Therefore

L = √(2/k) wₘ ∫ exp(−s²) ds = √(2π/k) wₘ,

V = ∫ √w dx = √(2/k) wₘ^(3/2) ∫ exp(−3s²/2) ds = √(2/k) √(2π/3) wₘ^(3/2),

with both integrals over all real s. Their ratio gives the peak field Eₘ = √wₘ:

Eₘ = √(3/2) V/L. (17)

From the thickness, k = 2πwₘ²/L² = (9π/2)V⁴/L⁶. Equating this to k in (16) and taking the positive root,

J = (3/2) √[πεqμₙμₚ(μₙ + μₚ)/γ] V²/L³. (18)

Replacing γ by 2qμ₀/ε turns (18) into (13) with the mobility (15). The two routes agree, including the numerical factor.

6. Strong recombination

Now let μ₀ grow without bound at fixed μₙ and μₚ, so that νₙ and νₚ tend to zero at a fixed ratio. From Γ(z) = Γ(1 + z)/z,

B(a, b) = [(a + b)/(ab)] Γ(1 + a)Γ(1 + b)/Γ(1 + a + b),

and the quotient of gamma functions tends to 1. Hence

B₁ → (νₙ + νₚ)/(νₙνₚ), B₂ → (2/3)(νₙ + νₚ)/(νₙνₚ),

B₁³/B₂² → (9/4)(νₙ + νₚ)/(νₙνₚ).

Equation (14) then gives

μ_eff → μ₀(νₙ + νₚ) = μₙ + μₚ, for μ₀ ≫ μₙ and μ₀ ≫ μₚ. (19)

The structure of the layer explains this sum. The fraction of the thickness in which the hole share lies below a fixed value u is ∫₀ᵘ t^(νₚ−1)(1 − t)^(νₙ−1) dt/B₁. For small exponents the integral is 1/νₚ plus a bounded term, so the fraction tends to νₙ/(νₙ + νₚ), whatever the fixed u between 0 and 1. The part with small u adjoins the cathode. All intermediate values of u therefore gather at one plane,

x₁ = L μₚ/(μₙ + μₚ). (20)

Between the anode and x₁ there is hole current alone; between x₁ and the cathode there is electron current alone.

This picture gives the current once more. In the hole region equation (6) with u = 1 reads εE dE/dx = J/μₚ, so E² = 2Jx/(εμₚ). In the electron region u = 0 gives E² = 2J(L − x)/(εμₙ). At x₁ both expressions equal

Eₘ² = 2JL/[ε(μₙ + μₚ)],

so the field is continuous. In each region E grows as the square root of the distance from its contact, and its average is (2/3)Eₘ. Hence V = (2/3)EₘL, and eliminating Eₘ gives J = (9/8)ε(μₙ + μₚ)V²/L³, in agreement with (13) and (19).

7. Numerical illustration: a CdS double-injection diode

Consider a wurtzite CdS layer of thickness L = 1 mm under a voltage V = 100 V. The compiled static dielectric constant at 300 K is 8.42 (Rakita 2019). The compilation gives no crystal direction for it, and the model uses it as a scalar. The remaining parameters are assumed: μₙ = 300 cm²/(V s), μₚ = 20 cm²/(V s) and γ = 10⁻⁹ cm³/s. The layer is assumed to satisfy premises (a) to (e), so the currents and fields below belong to this model.

Equation (8) gives μ₀ = 0.00233 cm²/(V s), and (9) gives νₙ = 1.29 × 10⁵ and νₚ = 8600. Both numbers exceed one thousand, which places the diode in the regime of weak recombination. For arguments of this size, (14) is evaluated through logarithms, with ln B(a, b) = ln Γ(a) + ln Γ(b) − ln Γ(a + b):

μ_eff = (4/9) μ₀νₙνₚ exp(3 ln B₁ − 2 ln B₂) = 4.801 × 10⁴ cm²/(V s).

The limiting form (15) gives 4.801 × 10⁴ cm²/(V s). The relative difference predicted by the correction 5s/36 of Section 4 is 1.6 × 10⁻⁵.

The current density from (13) is

J = (9/8) ε μ_eff V²/L³ = 0.403 A/cm².

The peak field from (17) is Eₘ = 1220 V/cm. At the peak dE/dx = 0, so n = p by (3), and (1) gives their common density as J/[q(μₙ + μₚ)Eₘ] = 6.41 × 10¹² cm⁻³.

With the same mobilities, voltage and thickness, the strong-recombination limit (19) would give 0.00268 A/cm². The current of the model diode is larger by the factor μ_eff/(μₙ + μₚ) = 150.